# Gauge Error of Unscaled ZORA Orbital Energies under a Constant Potential Shift: a numerical check

```python
"""
Result under test: in unscaled ZORA, H = V + s.p c^2/(2c^2-V) s.p, replacing
V by V + D (D constant) changes an orbital energy eps at the rate
    d eps/dD = 1 + N,   N = <s.p c^2/(2c^2-V)^2 s.p> > 0,
whereas the Dirac energy moves at the rate 1.
Symbols: c speed of light, V potential energy, s Pauli matrices, p momentum,
kappa relativistic angular quantum number, u radial function (orbital times r).
For one kappa, s.p acts on u as d/dr + kappa/r up to a phase.
Hartree atomic units inside; energies are printed in eV.
Radial functions are r^power times B-splines; matrices come from quadrature.
"""
from functools import lru_cache
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.interpolate import BSpline
from scipy.linalg import eigh, cho_factor, cho_solve

C = 1.0 / constants.fine_structure
C2 = C * C
EV = constants.physical_constants["Hartree energy in eV"][0]
BOHR = constants.physical_constants["Bohr radius"][0]
Z = 77

# ---------- radial grid and splines ----------
DEGREE = 7
breaks = np.r_[0.0, np.geomspace(3e-5, 40.0, 84)]
knots = np.r_[[0.0] * DEGREE, breaks, [breaks[-1]] * DEGREE]
x, wx = np.polynomial.legendre.leggauss(14)
t, wt = (x + 1) / 2, wx / 2
width = np.diff(breaks)
# the first interval uses r ~ t^4 to integrate fractional powers accurately
r = np.r_[breaks[1] * t**4,
          (breaks[1:-1, None] + width[1:, None] * t).ravel()]
w = np.r_[breaks[1] * 4 * t**3 * wt, (width[1:, None] * wt).ravel()]
n_spline = len(knots) - DEGREE - 1
spline = BSpline(knots, np.eye(n_spline), DEGREE)
B, dB = spline(r), spline.derivative()(r)


@lru_cache(maxsize=None)
def basis(kappa, power):
    """Basis functions, their images under d/dr + kappa/r, and overlap."""
    scale = (r**power)[:, None]
    f = (scale * B)[:, :-1]
    a = (scale * (dB + (power + kappa) * B / r[:, None]))[:, :-1]
    norm = np.sqrt(w @ f**2)
    f, a = f / norm, a / norm
    return f, a, f.T @ (w[:, None] * f)


def origin_power(kappa, charge=Z):
    return float(np.sqrt(kappa**2 - (charge / C) ** 2))


def solve(kappa, V, shift=0.0, energy=0.0, power=None):
    """energy=0 is ZORA; energy=E gives the eliminated Dirac equation."""
    f, a, S = basis(kappa, power or origin_power(kappa))
    kin = w * C2 / (2 * C2 + energy - V - shift)
    H = a.T @ (kin[:, None] * a) + f.T @ ((w * (V + shift))[:, None] * f)
    return eigh((H + H.T) / 2, S)


def small_norm(kappa, V, vec, shift=0.0, power=None, probe=1.0):
    """<chi|probe|chi> with chi = c s.p phi/(2c^2-V-shift)."""
    a = basis(kappa, power or origin_power(kappa))[1]
    chi = C * (a @ vec) / (2 * C2 - V - shift)
    return float(np.sum(w * probe * chi**2))


def second_derivative(kappa, V, i):
    eps, vec = solve(kappa, V)
    a = basis(kappa, origin_power(kappa))[1]
    g = a @ vec[:, i]
    W = vec.T @ (a.T @ (w * C2 / (2 * C2 - V) ** 2 * g))
    direct = 2 * np.sum(w * C2 / (2 * C2 - V) ** 3 * g**2)
    others = np.arange(len(eps)) != i
    return direct + 2 * np.sum(W[others]**2 / (eps[i] - eps[others]))


def orbital_l(kappa):
    return kappa if kappa > 0 else -kappa - 1


def label(kappa, i):
    l = orbital_l(kappa)
    name = f"{i + l + 1}{'spdf'[l]}"
    return name if l == 0 else f"{name}{2 * abs(kappa) - 1}/2"


# ---------- hydrogen-like ion: closed forms against diagonalization ----------
V_ion = -Z / r
ion = {}
for kappa, i in [(-1, 0), (-1, 1), (1, 0), (-2, 0), (-3, 0)]:
    n = i + orbital_l(kappa) + 1
    n_eff = n - abs(kappa) + origin_power(kappa)
    dirac = C2 / np.sqrt(1 + (Z / C / n_eff) ** 2) - C2
    eps, vec = solve(kappa, V_ion)
    N = small_norm(kappa, V_ion, vec[:, i])
    closed = 2 * C2 * dirac / (2 * C2 + dirac)
    assert abs(eps[i] / closed - 1) < 1e-7
    assert abs(N / (-closed / (2 * C2)) - 1) < 1e-5
    assert abs(eps[i] / (1 + N) / dirac - 1) < 1e-6
    big = 1000.0
    shifted = solve(kappa, V_ion, big)[0][i]
    assert abs(shifted - big - closed * (1 - big / (2 * C2))) < 1e-3
    # Dirac energy: iterate the energy-dependent equation with a shift present
    E = 100.0
    for _ in range(30):
        E = solve(kappa, V_ion, 100.0, E)[0][i]
    assert abs(E - 100.0 - dirac) < 1e-3
    ion[label(kappa, i)] = (dirac, eps[i], N, shifted - eps[i], E - dirac)

# weakly relativistic limit: hydrogen has <p^2> = 1
p_h = origin_power(-1, 1)
vec_h = solve(-1, -1 / r, power=p_h)[1][:, 0]
N_h = small_norm(-1, -1 / r, vec_h, power=p_h)
assert abs(N_h * 4 * C2 - 1) < 1e-3

# ---------- neutral iridium, self-consistent, exchange-only LDA ----------
SHELLS = {-1: [2] * 6, 1: [2] * 4, -2: [4] * 4, 2: [4, 4, 2.8],
          -3: [6, 6, 4.2], 3: [6], -4: [8]}
B_in, dB_in = B[:, 1:-1], dB[:, 1:-1]
poisson = cho_factor(dB_in.T @ (w[:, None] * dB_in))


def hartree(density):
    """Potential of a radial density, zero at infinity."""
    coef = cho_solve(poisson, B_in.T @ (w * density / r))
    return np.sum(w * density) / breaks[-1] + (B_in @ coef) / r


def scf(V, shift=0.0):
    past = []
    metric = np.sqrt(w * r)
    for cycle in range(150):
        density, energies = np.zeros_like(r), {}
        for kappa, occ in SHELLS.items():
            eps, vec = solve(kappa, V, shift)
            u = basis(kappa, origin_power(kappa))[0] @ vec[:, :len(occ)]
            density += u**2 @ np.array(occ, float)
            energies[kappa] = eps[:len(occ)]
        rho = density / (4 * np.pi * r**2)
        V_out = -Z / r + hartree(density) - np.cbrt(3 * rho / np.pi)
        res = V_out - V
        if np.max(np.abs(r * res)) < 1e-6:
            return V, energies, density
        past = (past + [(V, res)])[-7:]
        new = V + 0.3 * res
        if cycle > 5:  # Anderson acceleration
            dV = np.array([V - q[0] for q in past[:-1]]).T
            dF = np.array([res - q[1] for q in past[:-1]]).T
            coef = np.linalg.lstsq(dF * metric[:, None], res * metric,
                                   rcond=1e-8)[0]
            new = new - (dV + 0.3 * dF) @ coef
        V = new
    raise AssertionError("self-consistency not reached")


tf_x = r * Z ** (1 / 3) / 0.885
V_start = -(1 + (Z - 1) / (1 + 0.536 * tf_x) ** 2) / r
V_atom, energies, density = scf(V_start)
assert abs(np.sum(w * density) - Z) < 1e-6
assert abs(hartree(density)[0] / np.sum(w * density / r) - 1) < 1e-6
assert np.max(V_atom) < 2 * C2

# every occupied orbital: shifted diagonalizations against the expectation value
STEP = 10.0
atom, weighted_sum, worst = {}, 0.0, 0.0
for kappa, occ in SHELLS.items():
    eps, vec = solve(kappa, V_atom)
    up, down = solve(kappa, V_atom, STEP)[0], solve(kappa, V_atom, -STEP)[0]
    for i, number in enumerate(occ):
        N = small_norm(kappa, V_atom, vec[:, i])
        slope = (up[i] - down[i]) / (2 * STEP)
        assert slope > 1 and eps[i] < 0
        error = abs(slope - 1 - N) / N
        assert error < 2e-3
        worst = max(worst, error)
        weighted_sum += number * N
        atom[label(kappa, i)] = (eps[i], N, slope - 1)

# scaled ZORA: finite difference against the second-derivative formula
scaled = {}
for i in (0, 1):
    values = []
    for s in (40.0, -40.0):
        e, v = solve(-1, V_atom, s)
        values.append(e[i] / (1 + small_norm(-1, V_atom, v[:, i], s)))
    numeric = (values[0] - values[1]) / 80.0 - 1
    e0, N0, _ = atom[label(-1, i)]
    formula = -e0 * second_derivative(-1, V_atom, i) / (1 + N0) ** 2
    assert abs(numeric - formula) < 0.05 * abs(formula) + 1e-6
    scaled[label(-1, i)] = (formula, numeric)

# ---------- example: one negative unit charge at 2.0 angstrom ----------
distance_A = 2.0
R = distance_A * 1e-10 / BOHR
D = 1 / R
for radius in (0.3 * R, 1.7 * R):  # spherical average of a point charge
    mean = quad(lambda q: 0.5 / np.sqrt(radius**2 + R**2 - 2 * radius * R * q),
                -1, 1)[0]
    assert abs(mean - 1 / max(radius, R)) < 1e-8

# sizes of neglected effects
eps_s, vec_s = solve(-1, V_atom)
f_s = basis(-1, origin_power(-1))[0]
u6 = f_s @ vec_s[:, 5]
profile = np.minimum(1.0, R / r)
outside = np.sum(w * u6**2 * (r > R))
response6 = D * (np.sum(w * u6**2 * profile)
                 + small_norm(-1, V_atom, vec_s[:, 5], probe=profile))
second = {i: 0.5 * second_derivative(-1, V_atom, i) * D**2 for i in (0, 5)}
e_up, e_down = scf(V_atom, STEP)[1], scf(V_atom, -STEP)[1]
relaxed = (e_up[-1] - e_down[-1]) / (2 * STEP) - 1
R_nuc = 1.2e-15 * 193 ** (1 / 3) / BOHR
V_sphere = np.where(r < R_nuc, -Z / (2 * R_nuc) * (3 - (r / R_nuc) ** 2), -Z / r)
V_finite = V_atom + Z / r + V_sphere
vec_f = solve(-1, V_finite, power=1.0)[1][:, 0]
N_finite = small_norm(-1, V_finite, vec_f, power=1.0)

# ---------- output ----------
print(f"speed of light c = {C:.6f} a.u.; 2c^2 = {2 * C2 * EV:.1f} eV")
print(f"hydrogen 1s: N = {N_h:.5e}; 1/(4c^2) = {1 / (4 * C2):.5e}")
print("Ir76+ ion: Dirac energy, ZORA energy (eV), N")
for name, (dirac, e, N, _, _) in ion.items():
    print(f"  {name:6s} {dirac * EV:12.2f} {e * EV:12.2f} {N:.6f}")
print(f"Ir76+ 1s, shift {1000 * EV:.1f} eV: ZORA moves {ion['1s'][3] * EV:.1f} eV")
print(f"Ir76+ 1s, shift {100 * EV:.2f} eV: Dirac moves {ion['1s'][4] * EV:.2f} eV")
print(f"ligand distance = {distance_A:.1f} angstrom; shift D = {D * EV:.4f} eV")
print("Ir atom: energy (eV), N, N from shifted runs, spurious D*N (eV)")
for name in ("1s", "2s", "2p1/2", "2p3/2", "3s", "4s", "4f7/2", "5s",
             "5d3/2", "5d5/2", "6s"):
    e, N, fd = atom[name]
    print(f"  {name:6s} {e * EV:11.3f} {N:.4e} {fd:.4e} {D * N * EV:.5f}")
print(f"largest relative mismatch of N, all orbitals = {worst:.1e}")
gap = D * (atom["2p1/2"][1] - atom["2p3/2"][1]) * EV
print(f"spurious 2p1/2 minus 2p3/2 = {gap:.5f} eV")
print(f"occupation-weighted sum of N = {weighted_sum:.4f}")
print(f"occupation-weighted spurious shift = {weighted_sum * D * EV:.3f} eV")
for name, (formula, numeric) in scaled.items():
    print(f"scaled ZORA {name}: slope-1 formula {formula:.3e}, runs {numeric:.3e}")
print("Neglected effects:")
print(f"  second order in D: 1s {second[0] * EV:.2e} eV, 6s {second[5] * EV:.2e} eV")
print(f"  relaxed slope-1: 1s {relaxed[0]:.4e}, 6s {relaxed[5]:.4e}")
print(f"  nuclear radius (rough) = {R_nuc * BOHR * 1e15:.2f} fm")
print(f"  1s N with finite nucleus = {N_finite:.6f}; point = {atom['1s'][1]:.6f}")
print(f"  6s density beyond the ligand distance (rough) = {100 * outside:.2f} percent")
print(f"  6s first-order response, averaged ligand = {response6 * EV:.4f} eV")
print(f"  6s first-order response, constant D = {D * (1 + atom['6s'][1]) * EV:.4f} eV")
print("checks complete")
```

Output:

```
speed of light c = 137.035999 a.u.; 2c^2 = 1021997.9 eV
hydrogen 1s: N = 1.33132e-05; 1/(4c^2) = 1.33128e-05
Ir76+ ion: Dirac energy, ZORA energy (eV), N
  1s        -88296.64    -96646.52 0.094566
  2s        -22572.72    -23082.54 0.022586
  2p1/2     -22572.72    -23082.54 0.022586
  2p3/2     -20581.52    -21004.52 0.020552
  3d5/2      -9043.15     -9123.88 0.008927
Ir76+ 1s, shift 27211.4 eV: ZORA moves 29784.7 eV
Ir76+ 1s, shift 2721.14 eV: Dirac moves 2721.14 eV
ligand distance = 2.0 angstrom; shift D = 7.1998 eV
Ir atom: energy (eV), N, N from shifted runs, spurious D*N (eV)
  1s      -82943.275 9.3012e-02 9.3012e-02 0.66967
  2s      -13530.905 1.9799e-02 1.9799e-02 0.14255
  2p1/2   -12965.494 1.9884e-02 1.9884e-02 0.14316
  2p3/2   -11286.479 1.7749e-02 1.7749e-02 0.12779
  3s       -3121.807 6.4810e-03 6.4810e-03 0.04666
  4s        -661.156 2.1659e-03 2.1659e-03 0.01559
  4f7/2      -59.549 1.1709e-03 1.1709e-03 0.00843
  5s         -96.675 5.2332e-04 5.2332e-04 0.00377
  5d3/2       -6.877 1.8669e-04 1.8669e-04 0.00134
  5d5/2       -5.656 1.7106e-04 1.7106e-04 0.00123
  6s          -5.547 5.7424e-05 5.7424e-05 0.00041
largest relative mismatch of N, all orbitals = 4.4e-07
spurious 2p1/2 minus 2p3/2 = 0.01537 eV
occupation-weighted sum of N = 0.4949
occupation-weighted spurious shift = 3.563 eV
scaled ZORA 1s: slope-1 formula -1.801e-04, runs -1.801e-04
scaled ZORA 2s: slope-1 formula -4.528e-05, runs -4.528e-05
Neglected effects:
  second order in D: 1s -6.72e-08 eV, 6s -1.13e-08 eV
  relaxed slope-1: 1s 8.1158e-02, 6s 5.4279e-06
  nuclear radius (rough) = 6.93 fm
  1s N with finite nucleus = 0.092873; point = 0.093012
  6s density beyond the ligand distance (rough) = 19.39 percent
  6s first-order response, averaged ligand = 6.9604 eV
  6s first-order response, constant D = 7.2002 eV
checks complete
```
